# Choosing the time step for field-driven polarization switching near the fold: a numerical check

```python
"""Implicit midpoint + damped Newton for the Landau-Khalatnikov equation.

Two equal ferroelectric layers in series, reduced variables:
    dp_i/dt = p_i - p_i^3 + e - K (p_i - p_j),   K = 1/(2 eps0 a)
p = P/P0, time in tau = rho/a, field e = E/(a P0), h = time step.
Results under test: for h < 2 the step has one solution, found by damped
Newton from any start; just above the fold field e_c, where the metastable
branch disappears, the switching time diverges but its discretization
error stays -C h^2 with a finite C.
"""
import numpy as np
from math import sqrt, pi, log, asinh, sinh, cosh
from scipy.constants import epsilon_0
from scipy.integrate import quad, solve_ivp

# Round model parameters (SI)
a_landau = 1.0e9      # V m / C
P0 = 0.2              # C / m^2
rho = 1.0             # ohm m
b_landau = a_landau / P0**2
tau_ns = rho / a_landau * 1e9
K = 1 / (2 * epsilon_0 * a_landau)
e_c = 2 / (3 * sqrt(3))
p_c = -1 / sqrt(3)


def force(p1, p2, e):
    c = K * (p1 - p2)
    return p1 - p1**3 + e - c, p2 - p2**3 + e + c


def energy(p1, p2, e):
    return (-(p1*p1 + p2*p2) / 2 + (p1**4 + p2**4) / 4
            - e * (p1 + p2) + K * (p1 - p2)**2 / 2)


def residual(m1, m2, q1, q2, e, h):
    f1, f2 = force(m1, m2, e)
    return m1 - q1 - h / 2 * f1, m2 - q2 - h / 2 * f2


def midpoint_step(q1, q2, e, h, guess=None):
    """One step from (q1, q2); returns new state and Newton iterations."""
    m1, m2 = (q1, q2) if guess is None else guess

    def merit(x, y):
        return ((x - q1)**2 + (y - q2)**2) / 2 + h / 2 * energy(x, y, e)

    for iteration in range(1, 101):
        r1, r2 = residual(m1, m2, q1, q2, e, h)
        j11 = 1 + h / 2 * (3 * m1 * m1 - 1 + K)
        j22 = 1 + h / 2 * (3 * m2 * m2 - 1 + K)
        j12 = -h / 2 * K
        det = j11 * j22 - j12 * j12
        d1 = -(j22 * r1 - j12 * r2) / det
        d2 = -(j11 * r2 - j12 * r1) / det
        slope = r1 * d1 + r2 * d2
        old = merit(m1, m2)
        slack = 1e-14 * (1 + abs(old))   # rounding allowance
        scale = 1.0
        while (merit(m1 + scale * d1, m2 + scale * d2)
               > old + 1e-4 * scale * slope + slack):
            scale /= 2
        m1 += scale * d1
        m2 += scale * d2
        if scale == 1.0 and max(abs(d1), abs(d2)) < 1e-9:
            return 2 * m1 - q1, 2 * m2 - q2, iteration
    raise RuntimeError("Newton iteration did not converge")


def integrate(p1, p2, field, h, steps):
    most = 0
    for n in range(steps):
        p1, p2, its = midpoint_step(p1, p2, field((n + 0.5) * h), h)
        most = max(most, its)
    return p1, p2, most


print(f"Landau a = {a_landau:.3e} V m/C, b = {b_landau:.3e} V m^5/C^3")
print(f"P0 = {P0:.2f} C/m^2, rho = {rho:.1f} ohm m, tau = {tau_ns:.3f} ns")
print(f"reduced fold field e_c = {e_c:.6f}, fold p_c = {p_c:.6f}")
print(f"coercive field E_c = {e_c*a_landau*P0/1e6:.3f} MV/m")

# Layer field from the two electrostatic conditions
P1, P2, E_mean = 0.15, 0.11, 5.0e7
layer = np.linalg.solve([[1.0, 1.0], [1.0, -1.0]],
                        [2 * E_mean, (P2 - P1) / epsilon_0])
from_model = E_mean - K * a_landau * (P1 - P2)
assert abs(layer[0] - from_model) < 1e-9 * abs(from_model)

# Fast mode: explicit Euler limit
lam = 2 * K + 2
euler_end = []
for factor in (0.95, 1.05):
    h = factor * 2 / lam
    x, y = -1 + 5e-4, -1 - 5e-4
    for _ in range(40):
        fx, fy = force(x, y, 0.0)
        x, y = x + h * fx, y + h * fy
    euler_end.append(abs(x - y) / 1e-3)
assert euler_end[0] < 0.1 and euler_end[1] > 10
print(f"coupling K = {K:.4f}, fast rate at p=-1: {lam/tau_ns:.3f} per ns")
print(f"explicit Euler step limit at this rate = {2/lam*tau_ns:.5f} ns")
print(f"midpoint uniqueness limit = {2*tau_ns:.3f} ns")
print(f"Euler |s/s0| after 40 steps, h = 0.95 limit: {euler_end[0]:.4f}")
print(f"Euler |s/s0| after 40 steps, h = 1.05 limit: {euler_end[1]:.2f}")

# Fast mode: midpoint ringing and its summed square
h, s0 = 1.0, 1e-3
x, y = -1 + s0 / 2, -1 - s0 / 2
s_old, square_sum, R_measured = s0, 0.0, None
for n in range(1000):
    x, y, _ = midpoint_step(x, y, 0.0, h)
    s_new = x - y
    if n == 0:
        R_measured = s_new / s0
    square_sum += h * ((s_old + s_new) / 2)**2
    s_old = s_new
R_formula = (1 - lam * h / 2) / (1 + lam * h / 2)
assert abs(R_measured - R_formula) < 1e-5
assert abs(square_sum / (s0**2 / (2 * lam)) - 1) < 1e-3
print(f"midpoint factor R at h = 1 ns: {R_measured:.5f}")
print(f"sum h s_mid^2 = {square_sum:.5e}, exact {s0**2/(2*lam):.5e} (tau)")

# Number of solutions of the uniform midpoint equation


def midpoint_roots(q, e, h):
    r = np.roots([h / 2, 0.0, 1 - h / 2, -q - h / 2 * e])
    return np.sort(r[abs(r.imag) < 1e-9].real)


for q in np.linspace(-1.5, 1.5, 62):
    for e in np.linspace(-0.5, 0.5, 12):
        assert len(midpoint_roots(q, e, 1.9)) == 1
several = midpoint_roots(-0.5, e_c, 2.5)
assert len(several) == 3
print("midpoint roots m at h = 2.5 ns, q = -0.5, e = e_c:",
      " ".join(f"{r:.4f}" for r in several))

# Global Newton convergence and the energy identity
rng = np.random.default_rng(4)
h, falls, worst_newton = 1.9, 0, 0
for _ in range(300):
    q1, q2 = rng.uniform(-1.5, 1.5, 2)
    e = rng.uniform(-0.5, 0.5)
    n1, n2, _ = midpoint_step(q1, q2, e, h)
    g1, g2, its = midpoint_step(q1, q2, e, h, tuple(rng.uniform(-5, 5, 2)))
    worst_newton = max(worst_newton, its)
    assert max(abs(n1 - g1), abs(n2 - g2)) < 1e-8
    m1, m2, d1, d2 = (q1 + n1) / 2, (q2 + n2) / 2, n1 - q1, n2 - q2
    assert max(map(abs, residual(m1, m2, q1, q2, e, h))) < 1e-10
    change = energy(n1, n2, e) - energy(q1, q2, e)
    identity = -(d1**2 + d2**2) / h + (m1 * d1**3 + m2 * d2**3) / 4
    assert abs(change - identity) < 1e-9
    if h * max(m1 * d1, m2 * d2) <= 4:
        assert change <= 1e-10
        falls += 1
assert falls > 200
print(f"random starts, h = 1.9 ns: 300 solved, most iterations {worst_newton}")
print(f"cases meeting the energy condition: {falls} of 300, W fell in all")

# Newton at the fold: static equation against midpoint equation
p, static_errors = -1.0, [abs(-1.0 - p_c)]
while static_errors[-1] > 1e-5:
    p -= (p - p**3 + e_c) / (1 - 3 * p * p)
    static_errors.append(abs(p - p_c))
static_ratio = static_errors[-1] / static_errors[-2]
assert abs(static_ratio - 0.5) < 0.01
h, dx = 0.1, 1e-5
jac = np.zeros((2, 2))
for k in range(2):
    up, dn = [p_c, p_c], [p_c, p_c]
    up[k] += dx
    dn[k] -= dx
    jac[:, k] = (np.array(residual(*up, p_c, p_c, e_c, h))
                 - np.array(residual(*dn, p_c, p_c, e_c, h))) / (2 * dx)
eig = np.sort(np.linalg.eigvals(jac).real)
assert np.allclose(eig, [1, 1 + h * K], atol=1e-7)
print(f"static Newton at fold: error ratio {static_ratio:.4f}, "
      f"{len(static_errors)-1} iterations to 1e-5")
print(f"midpoint Jacobian at fold, h = 0.1 ns: {eig[0]:.5f}, {eig[1]:.5f}")

# Switching from p = -1 to p = 0 just above the fold
x_a, x_b = -1 - p_c, -p_c


def fold_integral(delta, numerator):
    """Integral of numerator(x)/f(x), x = w sinh(y) resolves the bottleneck."""
    w = sqrt(delta / sqrt(3))

    def integrand(y):
        x = w * sinh(y)
        f = delta + sqrt(3) * x * x - x**3
        return numerator(x) * w * cosh(y) / f

    return quad(integrand, asinh(x_a / w), asinh(x_b / w),
                epsabs=1e-11, epsrel=1e-12, limit=300)[0]


u_a, u_b = sqrt(3) - x_a, sqrt(3) - x_b
C_limit = ((4.5 * (u_a**2 - u_b**2) - 6 * sqrt(3) * (u_a - u_b)
            + 3 * log(u_a / u_b)) / 12 - 3 / 24)
c0 = (-(1 / abs(x_a) + 1 / x_b) / sqrt(3)
      + log(x_b * u_a / (abs(x_a) * u_b)) / 3)
print(f"limit constants: C0 = {C_limit:.5f} per tau, c0 = {c0:.5f} tau")
print("excess = (E - E_c)/E_c; errors are p_num - p_exact at time T")
for excess in (1e-1, 1e-3, 1e-5):
    delta = excess * e_c
    e = e_c + delta
    T = fold_integral(delta, lambda x: 1.0)
    C = (fold_integral(delta, lambda x: (2*sqrt(3)*x - 3*x*x)**2) / 12
         - 3 / 24)
    N = round(T / 0.1)
    errors, measured = [], []
    for steps in (N, 2 * N):
        h = T / steps
        r1, r2, most = integrate(-1.0, -1.0, lambda t: e, h, steps)
        errors.append((r1 + r2) / 2)
        measured.append(errors[-1] / (e * h * h))
    ratio = errors[0] / errors[1]
    C_extrapolated = (4 * measured[1] - measured[0]) / 3
    assert 3.8 < ratio < 4.2
    assert abs(C_extrapolated / C - 1) < 5e-3
    leading = pi / sqrt(sqrt(3) * delta)
    print(f"excess {excess:.0e}: T = {T*tau_ns:.5f} ns, "
          f"pi/sqrt term {leading*tau_ns:.5f} ns")
    print(f"  steps {N}, {2*N}; h = {T/N:.6f}, {T/(2*N):.6f} ns")
    print(f"  errors {errors[0]:.5e}, {errors[1]:.5e}; ratio {ratio:.4f}")
    print(f"  C measured {C_extrapolated:.5f}, predicted {C:.5f}; "
          f"most Newton its {most}")
assert abs(T - leading - c0) < 0.03
assert abs(C - (C_limit - pi * sqrt(delta) / 3**0.75)) < 3e-4

# Fold field is not shifted by a coarse step
h = 0.9
e_low, e_high = e_c * (1 - 1e-5), e_c * (1 + 1e-5)
metastable = np.min(np.roots([-1, 0, 1, e_low]).real)
low = integrate(-1.0, -1.0, lambda t: e_low, h, 5000)[0]
high = integrate(-1.0, -1.0, lambda t: e_high, h, 5000)[0]
stable = np.max(np.roots([-1, 0, 1, e_high]).real)
assert abs(low - metastable) < 1e-7 and abs(high - stable) < 1e-7
print(f"h = 0.9 ns, excess -1e-5: p = {low:.6f}, root {metastable:.6f}")
print(f"h = 0.9 ns, excess +1e-5: p = {high:.6f}, root {stable:.6f}")

# Slow ramp through the fold with unequal layers, against Radau


def ramp(t):
    return e_c * (0.9 + 0.01 * t)


def rhs(t, y):
    return force(y[0], y[1], ramp(t))


def mean_zero(t, y):
    return y[0] + y[1]


mean_zero.terminal = True
p_start = np.min(np.roots([-1, 0, 1, ramp(0)]).real)
start = [p_start + 0.05, p_start - 0.05]
options = dict(method="Radau", rtol=1e-10, atol=1e-12)
t_end = solve_ivp(rhs, (0, 100), start, events=mean_zero, **options).t[-1]
reference = solve_ivp(rhs, (0, t_end), start, **options).y[:, -1].mean()
ramp_errors = []
for steps in (200, 400, 800):
    r1, r2, _ = integrate(*start, ramp, t_end / steps, steps)
    ramp_errors.append((r1 + r2) / 2 - reference)
ramp_ratio = ramp_errors[1] / ramp_errors[2]
assert 3.8 < ramp_ratio < 4.2
print(f"ramp 0.9 E_c + 0.01 E_c per ns, start p = {p_start:.5f} +- 0.05")
print(f"ramp: P = 0 at {t_end*tau_ns:.4f} ns, E/E_c = {ramp(t_end)/e_c:.5f}")
print("ramp errors, 200/400/800 steps:",
      " ".join(f"{err:.4e}" for err in ramp_errors))
print(f"ramp error ratio 400 to 800 steps: {ramp_ratio:.4f}")

print("ALL CHECKS PASSED")
```

Output:

```
Landau a = 1.000e+09 V m/C, b = 2.500e+10 V m^5/C^3
P0 = 0.20 C/m^2, rho = 1.0 ohm m, tau = 1.000 ns
reduced fold field e_c = 0.384900, fold p_c = -0.577350
coercive field E_c = 76.980 MV/m
coupling K = 56.4705, fast rate at p=-1: 114.941 per ns
explicit Euler step limit at this rate = 0.01740 ns
midpoint uniqueness limit = 2.000 ns
Euler |s/s0| after 40 steps, h = 0.95 limit: 0.0148
Euler |s/s0| after 40 steps, h = 1.05 limit: 45.26
midpoint factor R at h = 1 ns: -0.96579
sum h s_mid^2 = 4.35006e-09, exact 4.35006e-09 (tau)
midpoint roots m at h = 2.5 ns, q = -0.5, e = e_c: -0.4810 0.0779 0.4032
random starts, h = 1.9 ns: 300 solved, most iterations 13
cases meeting the energy condition: 263 of 300, W fell in all
static Newton at fold: error ratio 0.5000, 16 iterations to 1e-5
midpoint Jacobian at fold, h = 0.1 ns: 1.00000, 6.64705
limit constants: C0 = 0.40595 per tau, c0 = -2.05412 tau
excess = (E - E_c)/E_c; errors are p_num - p_exact at time T
excess 1e-01: T = 10.04505 ns, pi/sqrt term 12.16734 ns
  steps 100, 200; h = 0.100451, 0.050225 ns
  errors 8.16468e-04, 2.03720e-04; ratio 4.0078
  C measured 0.19062, predicted 0.19062; most Newton its 3
excess 1e-03: T = 119.60336 ns, pi/sqrt term 121.67336 ns
  steps 1196, 2392; h = 0.100003, 0.050001 ns
  errors 1.46709e-03, 3.65858e-04; ratio 4.0100
  C measured 0.37949, predicted 0.37949; most Newton its 3
excess 1e-05: T = 1214.67780 ns, pi/sqrt term 1216.73360 ns
  steps 12147, 24294; h = 0.099998, 0.049999 ns
  errors 1.55740e-03, 3.88355e-04; ratio 4.0102
  C measured 0.40326, predicted 0.40325; most Newton its 3
h = 0.9 ns, excess -1e-5: p = -0.578840, root -0.578840
h = 0.9 ns, excess +1e-5: p = 1.154702, root 1.154702
ramp 0.9 E_c + 0.01 E_c per ns, start p = -0.72061 +- 0.05
ramp: P = 0 at 21.7542 ns, E/E_c = 1.11754
ramp errors, 200/400/800 steps: 4.4941e-04 1.1216e-04 2.8028e-05
ramp error ratio 400 to 800 steps: 4.0017
ALL CHECKS PASSED
```
